**Nodal-ring Berry phase, Zak-phase jump and drumhead states**

A linear nodal ring protected by PT, with PT squared equal to +1, gives Berry phase $\pi$ on linking loops, so the Zak phase jumps by $\pi$ across the ring's surface projection. The model has $q=v+we^{ik_z}$, where $v(k_x,k_y)$ is the bond inside a cell, $w$ the bond between cells, and $U$ an extra energy on the end site. The program asserts the phases of a linked loop, an unlinked loop and a loop enclosing two ring points, the zero phase of a quadratic node, and the angle integral for a PT-breaking mass. It also asserts the $\pi$ phase and the Zak jump in a four-band model that keeps PT but lacks chiral symmetry. Finite chains are diagonalized to test the drumhead energies, decay factors and positions for two terminations and several values of $U$. The output shows drumhead states inside the ring for $U=0$ and $U=w/2$, and outside it for $U=2w$ or when bond $v$ is cut. The excess surface charge is half-integral at the zone centre even for $U=2w$, where no in-gap state remains.

## Verification by program

```python
"""
Result under test: a linear nodal ring protected by PT (PT squared = +1)
gives Berry phase pi on linking loops. The Zak phase therefore jumps by pi
across its surface projection, while the surface termination and surface
potential decide which side carries drumhead states.

Model: H = [[0, conj(q)], [q, 0]], q = v(kx, ky) + w exp(i kz),
v = v0 - 2 v1 (cos kx + cos ky). Sites A and B alternate along z:
v is the A-B bond inside a cell, w the B-A bond between cells.
U is an extra energy on the outermost site. Energies are in hartree;
kx, ky, kz are wavevectors times the lattice constant.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import minimize

w, v0, v1 = 0.020, 0.030, 0.005
lattice = 8.0
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_cm = 100 * physical_constants["Bohr radius"][0]


def bond(kx, ky, inplane=v1):
    return v0 - 2 * inplane * (np.cos(kx) + np.cos(ky))


def q_model(kx, ky, kz):
    return bond(kx, ky) + w * np.exp(1j * kz)


def two_band(q, mass=0.0):
    q = np.asarray(q, dtype=complex)
    h = np.zeros(q.shape + (2, 2), dtype=complex)
    h[..., 0, 0], h[..., 1, 1] = mass, -mass
    h[..., 0, 1], h[..., 1, 0] = q.conj(), q
    return h


def berry(hams, occupied=1):
    """Gauge-invariant phase of the occupied bands on a closed path."""
    u = np.linalg.eigh(hams)[1][:, :, :occupied]
    links = np.linalg.det(u.conj().transpose(0, 2, 1) @ np.roll(u, -1, axis=0))
    return -np.angle(np.prod(links / abs(links)))


def is_pi(phase):
    return abs(abs(phase) - np.pi) < 1e-7


def is_zero(phase):
    return abs(phase) < 1e-7


# Position of the ring: minimize the true gap, compare with v = w.
def gap(p):
    e = np.linalg.eigvalsh(two_band(q_model(p[0], 0.0, p[1])))
    return e[1] - e[0]


found = minimize(gap, [1.2, 2.8], method="Nelder-Mead",
                 options={"xatol": 1e-10, "fatol": 1e-13, "maxiter": 2000})
cos_sum = (v0 - w) / (2 * v1)
ring_kx = np.arccos(cos_sum - 1)
assert abs(found.x[0] - ring_kx) < 1e-6
assert abs(found.x[1] - np.pi) < 1e-6 and found.fun < 1e-7

# Berry phases on loops in the plane ky = 0 (with a wobble out of it).
angle = np.linspace(0, 2 * np.pi, 2000, endpoint=False)


def loop(center, rx, rz):
    return (center + rx * np.cos(angle), 0.2 * np.sin(2 * angle),
            np.pi + rz * np.sin(angle))


linked_path = loop(ring_kx, 0.5, 0.5)
linked = berry(two_band(q_model(*linked_path)))
unlinked = berry(two_band(q_model(*loop(2.6, 0.5, 0.5))))
double = berry(two_band(q_model(*loop(0.0, 2.2, 0.8))))
quadratic = berry(two_band(w * np.exp(2j * angle)))
assert is_pi(linked)
assert is_zero(unlinked) and is_zero(double) and is_zero(quadratic)

# A PT-breaking mass removes quantization; compare with the angle integral.
mass = 0.2 * w
q_loop = q_model(*linked_path)
broken = berry(two_band(q_loop, mass))
q_next = np.roll(q_loop, -1)
dphi = np.angle(q_next / q_loop)
cosine = mass / np.sqrt(mass**2 + abs(q_loop)**2)
integral = -0.5 * np.sum((1 + 0.5 * (cosine + np.roll(cosine, -1))) * dphi)
assert abs(np.exp(1j * broken) - np.exp(1j * integral)) < 1e-4
assert 0.05 < abs(broken) / np.pi < 0.95

# Four bands: PT is kept, chiral symmetry is lost.
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
one = np.eye(2)
coupling = w * (0.20 * one + 0.15 * sx + 0.10 * sy + 0.10j * sz)
extra = w * (0.5 * one + 3.0 * sx)


def four_band(q):
    small = two_band(q)
    h = np.zeros(small.shape[:-2] + (4, 4), dtype=complex)
    h[..., :2, :2], h[..., 2:, 2:] = small, extra
    h[..., :2, 2:], h[..., 2:, :2] = coupling, coupling.conj().T
    return h


sample = four_band(q_model(0.7, 0.3, 1.1))
pt = np.kron(one, sx)
assert np.allclose(pt @ sample.conj() @ pt, sample, atol=1e-14)
levels = np.linalg.eigvalsh(sample)
assert np.ptp(levels + levels[::-1]) > 0.1 * w
linked4 = berry(four_band(q_loop), 2)
kline = np.linspace(0, 2 * np.pi, 800, endpoint=False)
zak4_in = berry(four_band(q_model(1.0, 0.0, kline)), 2)
zak4_out = berry(four_band(q_model(2.2, 0.0, kline)), 2)
assert is_pi(linked4) and is_pi(zak4_in - zak4_out)


# Zak phases for the two possible cells along z.
def zak(inside_cell, between_cells):
    return berry(two_band(inside_cell + between_cells * np.exp(1j * kline)))


v_in, v_out = bond(ring_kx - 0.05, 0), bond(ring_kx + 0.05, 0)
zak_in, zak_out = zak(v_in, w), zak(v_out, w)
moved_in, moved_out = zak(w, v_in), zak(w, v_out)
assert is_pi(zak_in) and is_zero(zak_out)
assert is_zero(moved_in) and is_pi(moved_out)

# Ring seen edge-on: integrate along kx on either side of its plane.
side = [berry(two_band(q_model(kline, 0.0, np.pi + s))) for s in (-0.3, 0.3)]
assert is_zero(side[0]) and is_zero(side[1])


# Open chains; an odd site count keeps the two ends distinguishable.
def chain(first, second, potential=0.0, cells=60):
    bonds = np.tile([first, second], cells)
    h = np.diag(bonds, 1) + np.diag(bonds, -1)
    h[0, 0] = potential
    return np.linalg.eigh(h)


def left_states(first, second, potential=0.0):
    """In-gap states whose weight is mostly in the left half."""
    e, u = chain(first, second, potential)
    half = len(e) // 2
    edge = abs(abs(first) - abs(second))
    keep = (abs(e) < edge * (1 - 1e-9)) & (np.sum(u[:half]**2, axis=0) > 0.5)
    return e[keep], u[:, keep]


# Nested rings for a larger in-plane hopping: states only in the annulus.
nested_v = [bond(k, 0.0, 0.015) for k in (0.0, 1.2, np.pi)]
nested_zak = [zak(v, w) for v in nested_v]
assert is_zero(nested_zak[0]) and is_pi(nested_zak[1]) and is_zero(nested_zak[2])
assert [len(left_states(v, w)[0]) for v in nested_v] == [0, 1, 0]

# Drumhead wavefunction and energies at the zone centre and at (pi, 0).
v_center, v_edge = bond(0, 0), bond(np.pi, 0)
e_flat, u_flat = left_states(v_center, w)
assert len(e_flat) == 1 and abs(e_flat[0]) < 1e-12
ratio_flat = u_flat[2, 0] / u_flat[0, 0]
assert abs(ratio_flat + v_center / w) < 1e-9


def formula(v, potential):
    s = potential + w**2 / potential
    energy = (s - np.sqrt(s**2 - 4 * (w**2 - v**2))) / 2
    return energy, w * (energy - potential) / (v * potential)


weak, strong = 0.5 * w, 2.0 * w
results = []
for v, potential in ((v_center, weak), (v_edge, strong)):
    e, u = left_states(v, w, potential)
    assert len(e) == 1
    energy, decay = formula(v, potential)
    assert abs(e[0] - energy) < 1e-9
    assert abs(u[2, 0] / u[0, 0] - decay) < 1e-6
    results.append((e[0], u[2, 0] / u[0, 0]))
for potential, inside, outside in ((0.7 * w, 1, 0), (w, 0, 0), (1.3 * w, 0, 1)):
    assert len(left_states(v_center, w, potential)[0]) == inside
    assert len(left_states(v_edge, w, potential)[0]) == outside

# Share of the surface zone inside the ring, and maps from chains.
area = 4 * quad(lambda x: np.arccos(cos_sum - np.cos(x)), 0, ring_kx)[0]
fraction = area / (2 * np.pi)**2
mesh = (np.arange(20) + 0.5) * np.pi / 20


def surface_map(potential=0.0, cut_v=False):
    """Fraction with a drumhead state; also checks points off the ring."""
    hits = 0
    for kx in mesh:
        for ky in mesh:
            v = bond(kx, ky)
            pair = (w, v) if cut_v else (v, w)
            count = len(left_states(*pair, potential)[0])
            expect_inside = (not cut_v) and potential < w
            if abs(v - w) > 0.1 * w:
                assert count == int((v < w) == expect_inside)
            hits += count
    return hits / len(mesh)**2


map_flat = surface_map()
map_weak = surface_map(weak)
map_strong = surface_map(strong)
map_cut_v = surface_map(cut_v=True)
# The tolerance covers the coarse mesh and finite thickness near the ring.
assert abs(map_flat - fraction) < 0.03 and abs(map_weak - fraction) < 0.03
assert abs(map_strong - (1 - fraction)) < 0.03
assert abs(map_cut_v - (1 - fraction)) < 0.03


# Surface charge: electrons in the left half minus one per cell.
def surface_charge(v, potential, fermi=0.1 * w):
    e, u = chain(v, w, potential, cells=100)
    return np.sum(u[:100, e < fermi]**2) - 50


charges = {}
for name, v in (("centre", v_center), ("(pi,0)", v_edge)):
    for potential in (0.0, weak, strong):
        charge = surface_charge(v, potential)
        offset = abs(zak(v, w)) / (2 * np.pi)
        difference = charge - offset
        assert abs(difference - round(difference)) < 1e-6
        charges[name, potential] = charge


def show(label, value, unit="", digits=4):
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}".rstrip())


show("bond w between cells", w, "hartree")
show("v0", v0, "hartree")
show("v1", v1, "hartree")
show("lattice constant", lattice, "bohr", 1)
show("v at zone centre", v_center, "hartree")
show("v at (pi,0)", v_edge, "hartree")
show("ring kx at ky=0, from gap minimum", found.x[0], "rad")
show("ring kz, from gap minimum", found.x[1], "rad")
show("|Berry phase|/pi, linked loop", abs(linked) / np.pi)
show("|Berry phase|/pi, unlinked loop", abs(unlinked) / np.pi)
show("|Berry phase|/pi, loop round two nodes", abs(double) / np.pi)
show("|Berry phase|/pi, quadratic node", abs(quadratic) / np.pi)
show("PT-breaking mass", mass, "hartree")
show("|Berry phase|/pi, linked loop with mass", abs(broken) / np.pi)
show("|Berry phase|/pi, linked, four bands", abs(linked4) / np.pi)
show("|Zak|/pi, four bands, kx=1.0", abs(zak4_in) / np.pi)
show("|Zak|/pi, four bands, kx=2.2", abs(zak4_out) / np.pi)
show("v just inside ring (kx lower by 0.05)", v_in, "hartree", 5)
show("v just outside ring (kx higher by 0.05)", v_out, "hartree", 5)
show("|Zak|/pi, cell AB, just inside", abs(zak_in) / np.pi)
show("|Zak|/pi, cell AB, just outside", abs(zak_out) / np.pi)
show("|Zak|/pi, cell BA, just inside", abs(moved_in) / np.pi)
show("|Zak|/pi, cell BA, just outside", abs(moved_out) / np.pi)
show("|Zak|/pi, edge-on, kz=pi-0.3", abs(side[0]) / np.pi)
show("|Zak|/pi, edge-on, kz=pi+0.3", abs(side[1]) / np.pi)
for name, v, phase in zip(("core", "annulus", "outside"), nested_v, nested_zak):
    show(f"nested rings, {name}, v/w", v / w)
    show(f"nested rings, {name}, |Zak|/pi", abs(phase) / np.pi)
show("decay factor at centre, U=0", ratio_flat)
show("weak surface energy U", weak, "hartree")
show("drumhead energy at centre, weak U", results[0][0], "hartree", 6)
show("same energy", results[0][0] * hartree_ev, "eV")
show("decay factor at centre, weak U", results[0][1])
show("strong surface energy U", strong, "hartree")
show("drumhead energy at (pi,0), strong U", results[1][0], "hartree", 6)
show("same energy", results[1][0] * hartree_ev, "eV")
show("decay factor at (pi,0), strong U", results[1][1])
show("zone fraction inside ring, integral", fraction)
show("drumhead fraction, chains, U=0", map_flat)
show("drumhead fraction, chains, weak U", map_weak)
show("drumhead fraction, chains, strong U", map_strong)
show("drumhead fraction, chains, bond v cut", map_cut_v)
density = fraction / lattice**2
show("inside-ring states per spin and area", density, "bohr^-2", 6)
show("same density", density / bohr_cm**2 / 1e14, "10^14 cm^-2")
for (name, potential), charge in charges.items():
    show(f"excess electrons, {name}, U/w={potential / w:.1f}", charge)
print("done: every assertion held")
```

It prints:

```
bond w between cells: 0.0200 hartree
v0: 0.0300 hartree
v1: 0.0050 hartree
lattice constant: 8.0 bohr
v at zone centre: 0.0100 hartree
v at (pi,0): 0.0300 hartree
ring kx at ky=0, from gap minimum: 1.5708 rad
ring kz, from gap minimum: 3.1416 rad
|Berry phase|/pi, linked loop: 1.0000
|Berry phase|/pi, unlinked loop: 0.0000
|Berry phase|/pi, loop round two nodes: 0.0000
|Berry phase|/pi, quadratic node: 0.0000
PT-breaking mass: 0.0040 hartree
|Berry phase|/pi, linked loop with mass: 0.4684
|Berry phase|/pi, linked, four bands: 1.0000
|Zak|/pi, four bands, kx=1.0: 1.0000
|Zak|/pi, four bands, kx=2.2: 0.0000
v just inside ring (kx lower by 0.05): 0.01950 hartree
v just outside ring (kx higher by 0.05): 0.02050 hartree
|Zak|/pi, cell AB, just inside: 1.0000
|Zak|/pi, cell AB, just outside: 0.0000
|Zak|/pi, cell BA, just inside: 0.0000
|Zak|/pi, cell BA, just outside: 1.0000
|Zak|/pi, edge-on, kz=pi-0.3: 0.0000
|Zak|/pi, edge-on, kz=pi+0.3: 0.0000
nested rings, core, v/w: -1.5000
nested rings, core, |Zak|/pi: 0.0000
nested rings, annulus, v/w: -0.5435
nested rings, annulus, |Zak|/pi: 1.0000
nested rings, outside, v/w: 1.5000
nested rings, outside, |Zak|/pi: 0.0000
decay factor at centre, U=0: -0.5000
weak surface energy U: 0.0100 hartree
drumhead energy at centre, weak U: 0.006972 hartree
same energy: 0.1897 eV
decay factor at centre, weak U: -0.6056
strong surface energy U: 0.0400 hartree
drumhead energy at (pi,0), strong U: -0.008541 hartree
same energy: -0.2324 eV
decay factor at (pi,0), strong U: -0.8090
zone fraction inside ring, integral: 0.1848
drumhead fraction, chains, U=0: 0.1875
drumhead fraction, chains, weak U: 0.1775
drumhead fraction, chains, strong U: 0.8075
drumhead fraction, chains, bond v cut: 0.8125
inside-ring states per spin and area: 0.002887 bohr^-2
same density: 1.0310 10^14 cm^-2
excess electrons, centre, U/w=0.0: 0.5000
excess electrons, centre, U/w=0.5: -0.5000
excess electrons, centre, U/w=2.0: -0.5000
excess electrons, (pi,0), U/w=0.0: 0.0000
excess electrons, (pi,0), U/w=0.5: 0.0000
excess electrons, (pi,0), U/w=2.0: 0.0000
done: every assertion held
```
